**Plasma atomic layer deposition in a pore: dose against depth**

The program tests the law that the atom dose needed at the mouth of a pore, for a given coverage at its closed end, grows as exp(h), with h = √(3r)·L/d, while transport is diffusive. Here d and L are the pore diameter and depth, r is the recombination probability per wall impact, s is the reaction probability on a free site, and β = s/r. It asserts that the flight-length tail agrees with angular quadrature, and that time-dependent simulations with two pulse shapes reach the predicted end coverage. It also asserts the first integral of the fluence equation (the squared slope as a function of the fluence), the upper dose bound and the Gaussian lower one, the large-h prefactor and the parabolic limit against numerical integration of the fluence equation. A collisionless integral equation, solved without gradient expansion for the midplane of a pore of length 2L open at both ends, must give the diffusive dose within 25 % up to L/d = 100; the printed differences there are at most 6 %. For the worked example (r = 0.001, s = 0.01, L/d = 100) the output gives h = 5.48 and an outside dose of 7.4×10²³ m⁻² by diffusion and 7.2×10²³ m⁻² by collisionless transport to such a midplane. In much deeper covered pores straight flights win: for the midplane of the pore open at both ends, the program asserts a growth power between 2.9 and 3.4 at r = 0.01 and prints 3.07. This power does not apply to a closed end that scatters atoms, where it is close to 2.

## Program and output

```python
"""Recombination-limited penetration of plasma atomic layer deposition.

Result under test: in a pore (diameter d, depth L) the atom fluence at the
mouth needed for coverage theta* at the closed end grows as exp(h), where
h = L*sqrt(3 r)/d, as long as transport along the pore is diffusive.
  r      recombination probability per wall impact
  s      reaction probability per impact on a free site
  Ns     atoms consumed per area by a full layer
  u      s*fluence/Ns, so that coverage = 1 - exp(-u)
  beta   s/r
  xi     distance from closed end in units of lambda = d/sqrt(3 r)
Diffusive law: u'' = u + beta*(1 - exp(-u)), u(0) = u*, u'(0) = 0.
Collisionless flow is also solved directly, from the flight distribution,
for the midplane of a pore of length 2L open at both ends.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq


def integrate_from_end(h, beta, u_end, slope=0.0):
    """Return u, du/dxi and integral of exp(-xi)*(1-exp(-u)) at xi = h."""
    def rhs(xi, y):
        cover = -np.expm1(-y[0])
        return [y[1], y[0] + beta * cover, np.exp(-xi) * cover]
    sol = solve_ivp(rhs, (0, h), [u_end, slope, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


def upper_bound(h, beta, u_end):
    return u_end * np.cosh(h) + beta * (np.cosh(h) - 1)


# ---------- flight distribution between wall impacts, lengths in d ----------
def flight_tail(x):
    """Probability that an axial flight exceeds x in one direction."""
    a = np.abs(x)
    root = np.sqrt(a * a + 1)
    g = 0.25 / (root * (a * a + 0.5 + a * root))
    return np.where(x >= 0, g, 1 - g)


def tail_by_angles(x):
    """Same probability from cosine-law emission inside a cylinder."""
    def over_azimuth(a):
        p = np.arctan(np.cos(a) / x)
        return np.cos(a) * 0.5 * (p - np.sin(p) * np.cos(p)) / np.pi
    return quad(over_azimuth, -np.pi / 2, np.pi / 2, epsabs=1e-13)[0]


for x in (0.3, 2.0, 10.0):
    assert abs(tail_by_angles(x) / float(flight_tail(x)) - 1) < 1e-5
mean_square = 4 * quad(lambda x: x * float(flight_tail(x)), 0, np.inf)[0]
assert abs(mean_square - 2 / 3) < 1e-6


# ---------- fluence law against a time-dependent simulation ----------
def simulate_pulse(shape, dose, h, beta, storage=0.3, cells=120):
    """Final coverage at closed end; the gas itself stores atoms."""
    dx = h / cells

    def rhs(t, y):
        n, cover = y[:cells], y[cells:]
        mouth = dose * shape(t) if t < 1 else 0.0
        right = np.append(n[1:], mouth)
        left = np.concatenate(([n[1]], n[:-1]))
        curv = (right - 2 * n + left) / dx**2
        free = 1 - cover
        return np.concatenate(((curv - n - beta * free * n) / storage,
                               free * n))
    sol = solve_ivp(rhs, (0, 7), np.zeros(2 * cells), method="BDF",
                    rtol=1e-6, atol=1e-8, max_step=0.05)
    assert sol.success
    return sol.y[cells, -1]


theta_goal = 0.9
u_goal = -np.log(1 - theta_goal)
test_dose = integrate_from_end(3.0, 5.0, u_goal)[0]
cover_a = simulate_pulse(lambda t: 6 * t * (1 - t), test_dose, 3.0, 5.0)
cover_b = simulate_pulse(lambda t: 30 * t**4 * (1 - t), test_dose, 3.0, 5.0)
# tolerance covers the finite grid and the time-step error
assert abs(cover_a - theta_goal) < 2e-3
assert abs(cover_b - theta_goal) < 2e-3


# ---------- first integral, bounds, prefactor and limits ----------
def depth_from_dose(u0, beta, u_end):
    def integrand(w):
        du = w * w
        drop = np.exp(-u_end) * np.expm1(-du)
        p = du * (du + 2 * u_end) + 2 * beta * (du + drop)
        return 2 * w / np.sqrt(p)
    top = np.sqrt(u0 - u_end)
    mid = min(3.0, top / 2)
    return (quad(integrand, 0, mid, limit=200)[0]
            + quad(integrand, mid, top, limit=200)[0])


for beta in (0.5, 10.0, 1000.0):
    for h in (0.5, 3.0, 7.0):
        u0 = integrate_from_end(h, beta, u_goal)[0]
        assert abs(depth_from_dose(u0, beta, u_goal) - h) < 1e-5
        high = upper_bound(h, beta, u_goal)
        gap = ((1 - theta_goal) * np.sinh(h)
               * np.sqrt(np.pi * beta / (2 * theta_goal)))
        assert high - gap <= u0 <= high
    u_far, du_far, weight = integrate_from_end(14.0, beta, u_goal)
    prefactor = 0.5 * (u_goal + beta * weight)
    assert u_goal / 2 < prefactor < (u_goal + beta) / 2
    assert abs(u_far / (prefactor * np.exp(14.0)) - 1) < 1e-4
    assert abs(du_far / u_far - 1) < 1e-4

# almost no recombination: dose must follow the parabolic law
r_tiny, s_tiny, ratio_tiny = 1e-7, 0.01, 300.0
u_par = integrate_from_end(ratio_tiny * np.sqrt(3 * r_tiny),
                           s_tiny / r_tiny, u_goal)[0]
assert abs(u_par / (1.5 * s_tiny * ratio_tiny**2) - 1) < 0.02


# ---------- collisionless transport without gradient expansion ----------
def flight_matrix(depth, step=0.4):
    """Pore open at both ends, length 2*depth; the midplane is a mirror."""
    n = int(round(depth / step))

    def tail(x):   # second-difference term cancels cell-width broadening
        return flight_tail(x) - (flight_tail(x + step) - 2 * flight_tail(x)
                                 + flight_tail(x - step)) / 24
    m = np.arange(2 * n)
    k = tail((m - 0.5) * step) - tail((m + 0.5) * step)
    i = np.arange(n)
    matrix = (k[np.abs(i[:, None] - i[None, :])]
              + k[2 * n - 1 - i[:, None] - i[None, :]])
    z = (i + 0.5) * step
    return matrix, tail(z) + tail(2 * n * step - z)


def linear_attenuation(depth, r):
    """Outside fluence over midplane fluence in a fully covered pore."""
    matrix, direct = flight_matrix(depth)
    u = np.linalg.solve(np.eye(len(direct)) - (1 - r) * matrix, direct)
    return 1 / u[-1]


def collisionless_dose(depth, r, s, u_end, guess):
    """Outside u needed for u_end at the midplane."""
    matrix, direct = flight_matrix(depth)
    eye = np.eye(len(direct))
    start = np.linalg.solve(eye - (1 - r - s) * matrix, direct)

    def mismatch(log_dose):
        dose = np.exp(log_dose)
        u = dose * start          # lies below the solution: safe Newton
        for _ in range(100):
            emitted = (1 - r) * u + s * np.expm1(-u)
            resid = u - dose * direct - matrix @ emitted
            jac = eye - matrix * (1 - r - s * np.exp(-u))[None, :]
            change = np.linalg.solve(jac, resid)
            u = u - change
            if np.max(np.abs(change) / (np.abs(u) + 1e-9)) < 1e-7:
                return np.log(u[-1] / u_end)
        raise RuntimeError("Newton iteration did not converge")
    return np.exp(brentq(mismatch, np.log(guess * 0.1), np.log(guess * 3),
                         xtol=1e-5))


# ---------- worked example ----------
d, L = 100e-9, 10e-6
r, s, Ns = 1e-3, 1e-2, 5e18
temperature, density, mass_u = 500.0, 1e20, 16.0
beta = s / r
kappa = np.sqrt(3 * r)            # d/lambda
lam = d / kappa
h = L / lam
speed = np.sqrt(8 * const.k * temperature
                / (np.pi * mass_u * const.atomic_mass))
flux = density * speed / 4
u0, du0, _ = integrate_from_end(h, beta, u_goal)
weight = integrate_from_end(25.0, beta, u_goal)[2]
prefactor = 0.5 * (u_goal + beta * weight)
outside = u0 + 2 / 3 * kappa * du0
end_slope = kappa / 4 * (u_goal + beta * theta_goal)
u0_disc = integrate_from_end(h, beta, u_goal, end_slope)[0]
to_dose = Ns / s

print(f"mean-square flight = {mean_square:.5f} d^2")
print(f"pulse test: end coverage goal {theta_goal:.4f}")
print(f"  simulated, pulse A {cover_a:.4f}, pulse B {cover_b:.4f}")
print(f"d = {d*1e9:.0f} nm, L = {L*1e6:.0f} um, L/d = {L/d:.0f}")
print(f"r = {r:g}, s = {s:g}, beta = {beta:g}, Ns = {Ns:.1e} m^-2")
print(f"T = {temperature:.0f} K, mass = {mass_u:.0f} u, "
      f"density = {density:.1e} m^-3")
print(f"theta* = {theta_goal}, u* = {u_goal:.4f}")
print(f"lambda = {lam*1e6:.3f} um, modulus h = {h:.3f}")
print(f"depth per tenfold dose = {lam*np.log(10)*1e6:.2f} um")
print(f"mean speed = {speed:.1f} m/s, outside flux = {flux:.3e} m^-2 s^-1")
print(f"u0 = {u0:.1f}, upper bound U = {upper_bound(h, beta, u_goal):.1f}")
gap = ((1 - theta_goal) * np.sinh(h)
       * np.sqrt(np.pi * beta / (2 * theta_goal)))
print(f"lower bound = {upper_bound(h, beta, u_goal)-gap:.1f}")
print(f"prefactor A = {prefactor:.4f}, A exp(h) = "
      f"{prefactor*np.exp(h):.1f}")
print(f"local slope dln(u0)/dh = {du0/u0:.4f}")
print(f"mouth dose = {u0*to_dose:.3e} m^-2")
print(f"outside dose (diffusion) = {outside*to_dose:.3e} m^-2")
print(f"exposure time (diffusion) = {outside*to_dose/flux:.1f} s")
print(f"sharp-front dose = {Ns/r*(np.cosh(h)-1):.3e} m^-2")
print(f"parabolic dose without recombination = "
      f"{1.5*Ns*(L/d)**2:.3e} m^-2")
print(f"reactive end disc raises mouth dose by {100*(u0_disc/u0-1):.2f} %")

print("outside dose in m^-2: L/d, h, diffusion, collisionless, ratio")
for aspect in (20, 40, 60, 80, 100, 140):
    modulus = aspect * kappa
    ud, dud, _ = integrate_from_end(modulus, beta, u_goal)
    diffusive = ud + 2 / 3 * kappa * dud
    kinetic = collisionless_dose(aspect, r, s, u_goal, diffusive)
    print(f"  {aspect:4d} {modulus:6.3f} {diffusive*to_dose:.3e} "
          f"{kinetic*to_dose:.3e} {kinetic/diffusive:.3f}")
    if aspect <= 100:
        # diffusion drops terms of relative order d/lambda and long flights
        assert abs(kinetic / diffusive - 1) < 0.25
    if aspect == 100:
        print(f"  collisionless exposure time = "
              f"{kinetic*to_dose/flux:.1f} s")

print("covered pore, outside/midplane fluence: L/d, h, diffusion, collisionless")
for aspect in (100, 200, 300, 400):
    modulus = aspect * kappa
    diffusive = np.cosh(modulus) + 2 / 3 * kappa * np.sinh(modulus)
    kinetic = linear_attenuation(aspect, r)
    print(f"  {aspect:4d} {modulus:6.2f} {diffusive:.3e} {kinetic:.3e}")
assert kinetic < 0.1 * diffusive   # straight flights win at the last depth

r_strong = 0.01
power = np.log2(linear_attenuation(400, r_strong)
                / linear_attenuation(200, r_strong))
assert 2.9 < power < 3.4           # cubic law at the midplane, approached from above
print(f"midplane power of L from L/d = 200 to 400 at r = {r_strong}: {power:.3f}")
print("every check passed")
```

Printed output:

```
mean-square flight = 0.66667 d^2
pulse test: end coverage goal 0.9000
  simulated, pulse A 0.9000, pulse B 0.9000
d = 100 nm, L = 10 um, L/d = 100
r = 0.001, s = 0.01, beta = 10, Ns = 5.0e+18 m^-2
T = 500 K, mass = 16 u, density = 1.0e+20 m^-3
theta* = 0.9, u* = 2.3026
lambda = 1.826 um, modulus h = 5.477
depth per tenfold dose = 4.20 um
mean speed = 813.4 m/s, outside flux = 2.034e+22 m^-2 s^-1
u0 = 1426.0, upper bound U = 1461.3
lower bound = 1411.3
prefactor A = 6.0038, A exp(h) = 1436.0
local slope dln(u0)/dh = 1.0070
mouth dose = 7.130e+23 m^-2
outside dose (diffusion) = 7.392e+23 m^-2
exposure time (diffusion) = 36.4 s
sharp-front dose = 5.930e+23 m^-2
parabolic dose without recombination = 7.500e+22 m^-2
reactive end disc raises mouth dose by 1.38 %
outside dose in m^-2: L/d, h, diffusion, collisionless, ratio
    20  1.095 5.334e+21 5.641e+21 1.058
    40  2.191 2.317e+22 2.422e+22 1.045
    60  3.286 7.833e+22 8.083e+22 1.032
    80  4.382 2.439e+23 2.468e+23 1.012
   100  5.477 7.392e+23 7.238e+23 0.979
  collisionless exposure time = 35.6 s
   140  7.668 6.651e+24 5.623e+24 0.845
covered pore, outside/midplane fluence: L/d, h, diffusion, collisionless
   100   5.48 1.240e+02 1.215e+02
   200  10.95 2.965e+04 1.161e+04
   300  16.43 7.091e+06 8.127e+04
   400  21.91 1.696e+09 2.142e+05
midplane power of L from L/d = 200 to 400 at r = 0.01: 3.072
every check passed
```
